# Transfer coefficient and the normal, activationless and inverted regions

**Lecturer:** Take a model gate oxide in which one electron passes from a filled donor trap to an empty acceptor trap. We compare acceptors whose levels lie at different depths, so the reaction free energy $\Delta G^0$ changes along the series. The driving force $-\Delta G^0$ runs from 0.05 to 2.4 eV at 300 K. The reorganization energy is an assumed $\lambda=$ 1.2 eV and the electronic coupling an assumed $V=$ 0.1 meV, both the same for every acceptor. How does the rate $k$ respond to the driving force?

**Student:** A larger driving force gives a faster reaction. I expect $\ln k$ to climb all the way.

**Lecturer:** We test that with the transfer coefficient, defined from the activation free energy $\Delta G^*$ at fixed $\lambda$ and temperature:

$$\alpha=\frac{d\,\Delta G^*}{d\,\Delta G^0}.$$

If $k=A\,e^{-\Delta G^*/k_BT}$ and $A$ does not depend on $\Delta G^0$, then equivalently

$$\alpha=-k_BT\,\frac{d\ln k}{d\,\Delta G^0}.$$

In $\ln k$, the rate is divided by a fixed reference rate, which drops out of every derivative. A positive $\alpha$ means that more driving force speeds the transfer up. Your claim is therefore that $\alpha$ stays positive.

## First derivation: two crossing curves

**Lecturer:** Let one coordinate $x$ describe how far the surrounding atoms have relaxed. At $x=0$ they suit the electron on the donor, and at $x=1$ they suit it on the acceptor. Take two free energy parabolas of equal curvature:

$$G_R(x)=\lambda x^2,\qquad G_P(x)=\lambda(1-x)^2+\Delta G^0 .$$

So $\lambda$ is the cost of bringing the atoms to $x=1$ while the electron is still on the donor.

**Student:** Is $\Delta G^0$ the difference between the minima, or between the full free energies of the two states?

**Lecturer:** Both. The full free energy of a state is $-k_BT\ln\int e^{-G(x)/k_BT}dx$. The two parabolas have the same shape, so their integrals differ by the factor $e^{-\Delta G^0/k_BT}$ alone.

Next comes the premise about the rate. The electron changes sites at fixed $x$, where the two curves are equal. The rate is the equilibrium probability density of $x$ at that point, times a factor independent of $\Delta G^0$. Since the density is proportional to $e^{-\lambda x^2/k_BT}$, the activation free energy is the height of $G_R$ at the crossing $x^\ddagger$. Find the crossing.

**Student:** I set $\lambda x^2=\lambda(1-x)^2+\Delta G^0$. The quadratic terms cancel, which leaves $0=\lambda-2\lambda x+\Delta G^0$. Hence

$$x^\ddagger=\frac12\left(1+\frac{\Delta G^0}{\lambda}\right),\qquad
\Delta G^*=\lambda (x^\ddagger)^2=\frac{(\lambda+\Delta G^0)^2}{4\lambda}.$$

**Lecturer:** Differentiate.

**Student:** The chain rule gives

$$\alpha=2\lambda x^\ddagger\,\frac{dx^\ddagger}{d\,\Delta G^0}=2\lambda x^\ddagger\cdot\frac{1}{2\lambda}=x^\ddagger=\frac12\left(1+\frac{\Delta G^0}{\lambda}\right).$$

The slope equals the position of the crossing. That looks like an accident of the algebra.

**Lecturer:** Look at the slopes of the curves. Let $s_R$ and $s_P$ be the slopes of $G_R$ and $G_P$ at the crossing, with $s_R\neq s_P$. Raise the product curve by a small $\delta$. The crossing moves by $\delta/(s_R-s_P)$, and its height changes by $s_R$ times that shift. Therefore

$$\alpha=\frac{s_R}{s_R-s_P}.$$

This step holds for any two smooth curves that cross with different slopes. For our parabolas $s_R=2\lambda x^\ddagger$ and $s_P=-2\lambda(1-x^\ddagger)$, so the denominator is $2\lambda$ and the ratio is $x^\ddagger$. Equal curvature is what turns the ratio of slopes into a fractional position.

**Student:** A fractional position has to lie between 0 and 1. Your formula goes negative once $-\Delta G^0$ exceeds $\lambda$.

**Lecturer:** The crossing does not have to lie between the minima. The fraction is measured from the reactant minimum toward the product minimum, and a negative value puts the crossing on the far side of the reactant minimum. There $s_R$ and $s_P$ are both negative. Lowering the product curve further pushes the crossing farther out and up the reactant curve.

**Student:** But at $x=0$ the product curve is then already below the reactant curve. Why doesn't the electron simply drop?

**Lecturer:** At $x=0$ the gap is $G_P-G_R=\lambda+\Delta G^0$, which is negative here. A transfer at fixed $x$ would have to dispose of that energy. The model contains no emitted light and no excited final state that could take it up, so the atoms must first move to where the gap closes. That motion costs $\Delta G^*$.

**Student:** Then the sign of $\alpha$ sorts the series.

**Lecturer:** It does, for the exergonic series we have here:

- **Normal region,** $-\Delta G^0<\lambda$: $\alpha>0$, and more driving force raises the rate.
- **Activationless point,** $-\Delta G^0=\lambda$: $\alpha=0$ and $\Delta G^*=0$.
- **Inverted region,** $-\Delta G^0>\lambda$: $\alpha<0$, and more driving force lowers the rate.

With a prefactor independent of $\Delta G^0$,

$$\ln k=\ln A-\frac{(\lambda+\Delta G^0)^2}{4\lambda k_BT},\qquad
\frac{d^2\ln k}{d(\Delta G^0)^2}=-\frac{1}{2\lambda k_BT}.$$

This is an inverted parabola with its maximum at $-\Delta G^0=\lambda$. Its curvature has the same sign and size whether you plot against $\Delta G^0$ or $-\Delta G^0$. Its slope changes sign between the two plots.

## Second derivation: averaging over many modes

**Student:** You put in one coordinate and a constant prefactor. Perhaps the inverted region comes from squeezing a solid into one dimension.

**Lecturer:** Then start again with many vibrational modes, and calculate the rate without looking for a crossing point or an activation free energy. Mode $j$ has displacement $q_j$ and force constant $f_j$. When the electron moves, the equilibrium position of the mode shifts from 0 to $d_j$, while masses and force constants stay the same. The potential energies are

$$E_R=\sum_j\tfrac12 f_jq_j^2,\qquad E_P=\sum_j\tfrac12 f_j(q_j-d_j)^2+\Delta G^0 .$$

The offset is again the reaction free energy, because shifting the minima leaves the vibrational partition function unchanged and we take the electronic degeneracies as equal.

**Student:** The energy gap at fixed atoms is then

$$X=E_P-E_R=\Delta G^0+\lambda-\sum_j f_jd_jq_j,\qquad \lambda=\tfrac12\sum_j f_jd_j^2 .$$

The squares of $q_j$ have cancelled.

**Lecturer:** Yes, the gap is linear in the displacements. Now let the coupling $V$ be weak and independent of the $q_j$, and treat the atoms as classical and fixed during the transfer. Fermi's golden rule, averaged over thermal equilibrium in the reactant state, gives

$$k=\frac{2\pi}{\hbar}V^2\,\langle\delta(X)\rangle .$$

**Student:** How do you average a delta function over a great many modes?

**Lecturer:** Write it as a Fourier integral, $\delta(X)=\frac{1}{2\pi\hbar}\int_{-\infty}^{\infty}e^{iXt/\hbar}dt$. Then

$$k=\frac{V^2}{\hbar^2}\int_{-\infty}^{\infty}e^{i(\lambda+\Delta G^0)t/\hbar}\prod_j\left\langle e^{-if_jd_jq_jt/\hbar}\right\rangle dt .$$

The average splits into a product because the modes are independent. Each $q_j$ has a Gaussian distribution with mean zero and variance $k_BT/f_j$.

**Student:** For a Gaussian variable of mean zero and variance $\sigma^2$, $\langle e^{-icq}\rangle=e^{-c^2\sigma^2/2}$. With $c=f_jd_jt/\hbar$, each factor is $\exp(-f_jd_j^2k_BTt^2/2\hbar^2)$. Since $\sum_j f_jd_j^2=2\lambda$, the product is $\exp(-\lambda k_BTt^2/\hbar^2)$.

**Lecturer:** One integral remains. For $b>0$, $\int_{-\infty}^{\infty}e^{iat-bt^2}dt=\sqrt{\pi/b}\;e^{-a^2/4b}$. Put $a=(\lambda+\Delta G^0)/\hbar$ and $b=\lambda k_BT/\hbar^2$:

$$k=\frac{V^2}{\hbar}\sqrt{\frac{\pi}{\lambda k_BT}}\;\exp\left[-\frac{(\lambda+\Delta G^0)^2}{4\lambda k_BT}\right].$$

The prefactor does not contain $\Delta G^0$. This route derives what the first one took as a premise. The logarithmic slope follows:

$$\alpha=-k_BT\,\frac{d\ln k}{d\,\Delta G^0}=\frac{\lambda+\Delta G^0}{2\lambda}=\frac12\left(1+\frac{\Delta G^0}{\lambda}\right).$$

A second differentiation gives the curvature $-1/(2\lambda k_BT)$. The slope vanishes at $-\Delta G^0=\lambda$, and the negative curvature makes that point the maximum.

**Student:** You have the slope, but you've lost the geometry. With many modes, $X=0$ is a whole hyperplane. Which point on it has a fractional position?

**Lecturer:** Ask for the mean displacement of each mode among the configurations with $X=0$. Let $\bar X=\lambda+\Delta G^0$ be the thermal mean of the gap. Its variance is $\sum_j f_j^2d_j^2\,k_BT/f_j=2\lambda k_BT$. The covariance of $q_j$ with $X$ is $-f_jd_j\,k_BT/f_j=-d_jk_BT$. Split the displacement into a part that follows the gap and a remainder $r_j$:

$$q_j=-\frac{d_j}{2\lambda}\,(X-\bar X)+r_j .$$

The coefficient is the covariance divided by the variance, so $r_j$ is uncorrelated with $X$. For jointly Gaussian variables, uncorrelated means independent. The mean of $r_j$ is therefore zero on the hyperplane too.

**Student:** Setting $X=0$ gives

$$\langle q_j\rangle_{X=0}=\frac{\lambda+\Delta G^0}{2\lambda}\,d_j=\alpha\,d_j .$$

Every mode has gone, on average, the same fraction $\alpha$ of its way to the product position.

**Lecturer:** And in the inverted region that fraction is negative, so each mode with $d_j\neq0$ is displaced on average away from its product position. The inverted region does not depend on having one dimension.

## The series in numbers

**Lecturer:** Put the assumed parameters into the last rate formula.

| $-\Delta G^0$ (eV) | $\alpha$ | $\Delta G^*$ (eV) | $k$ (s⁻¹) | Region |
|---|---|---|---|---|
| 0.05 | 0.479 | 0.276 | 3600 | normal |
| 0.60 | 0.250 | 0.075 | 8.40 × 10⁶ | normal |
| 1.20 | 0 | 0 | 1.53 × 10⁸ | activationless |
| 1.80 | -0.250 | 0.075 | 8.40 × 10⁶ | inverted |
| 2.40 | -0.500 | 0.300 | 1400 | inverted |

**Student:** The second and fourth rates agree, although one acceptor has three times the driving force of the other.

**Lecturer:** Their driving forces lie equally far from $\lambda$, on opposite sides. The rate contains the square of $\lambda+\Delta G^0$, so it cannot tell them apart. Their transfer coefficients are opposite in sign, and that does tell them apart.

**Student:** Near zero driving force $\alpha$ is close to one half. Why not keep $\alpha=\tfrac12$ and draw a straight line?

**Lecturer:** Expand the square:

$$\ln k(\Delta G^0)=\ln k(0)-\frac{\Delta G^0}{2k_BT}-\frac{(\Delta G^0)^2}{4\lambda k_BT}.$$

The straight line omits the last term and so overestimates $\ln k$ by $(\Delta G^0)^2/(4\lambda k_BT)$. At $-\Delta G^0=\lambda$ this makes the predicted rate too large by a factor $e^{\lambda/4k_BT}$, which is 1.10 × 10⁵ in our model. The line also has no maximum, so it has no inverted region.

**Student:** Could I recover $\lambda$ from the rates alone?

**Lecturer:** Take three rates $k_a,k_b,k_c$ at driving forces spaced equally by $h$. The second difference of a parabola is $h^2$ times its curvature, so

$$\ln k_a+\ln k_c-2\ln k_b=-\frac{h^2}{2\lambda k_BT},\qquad
\lambda=\frac{h^2}{2k_BT\,\ln\left(k_b^2/k_ak_c\right)} .$$

The three middle rows of the table return 1.20 eV, the value we put in. The prefactor cancels, so $V$ is not needed.

**Student:** At the activationless point, then, the rate no longer depends on temperature.

**Lecturer:** Check the prefactor. With $V$, $\lambda$ and $\Delta G^0$ held fixed,

$$\frac{d\ln k}{d\ln T}=-\frac12+\frac{\Delta G^*}{k_BT}.$$

When $\Delta G^*=0$ the rate varies as $T^{-1/2}$. It falls on heating, because the thermal distribution of the gap broadens and its peak density, which sits at $X=0$ here, drops. "Activationless" says that the exponential factor is 1.

## What each route assumes

**Student:** Both routes use harmonic energies. How independent are they?

**Lecturer:** They share the harmonic picture and differ in method. The first solves for a crossing and differentiates its height. The second evaluates a thermal average and differentiates the rate. Here are the premises.

**The crossing-curve route assumes:**

- one coordinate, with two free energy parabolas of equal curvature;
- thermal equilibrium along that coordinate in the reactant state;
- transfer at the crossing, with a prefactor independent of $\Delta G^0$.

**The mode-averaging route assumes:**

- independent harmonic modes whose minima shift, with unchanged masses and force constants, and equal electronic degeneracies;
- classical atoms in thermal equilibrium in the reactant state, fixed during the transfer;
- a coupling weak enough for the golden rule, independent of the displacements and the same for every acceptor.

**Student:** Can the second set of premises supply the parabola of the first?

**Lecturer:** Yes. Define $x=\sum_jf_jd_jq_j/(2\lambda)$, so that $X=\lambda+\Delta G^0-2\lambda x$. Then $x$ is Gaussian with mean zero and variance $2\lambda k_BT/(2\lambda)^2=k_BT/(2\lambda)$. Its density is proportional to $e^{-\lambda x^2/k_BT}$, which is the reactant parabola $\lambda x^2$.

**Student:** And if $\lambda$ drifts from one acceptor to the next?

**Lecturer:** Both routes hold $\lambda$ fixed. If it varies smoothly with $\Delta G^0$ along the series, the measured slope of the activation free energy gains a term:

$$\frac{d\,\Delta G^*}{d\,\Delta G^0}=\frac12\left(1+\frac{\Delta G^0}{\lambda}\right)+\frac14\left[1-\left(\frac{\Delta G^0}{\lambda}\right)^2\right]\frac{d\lambda}{d\,\Delta G^0}.$$

The bracket vanishes at $-\Delta G^0=\lambda$. The slope of $\Delta G^*$ is therefore still zero where the driving force matches the local value of $\lambda$. Elsewhere, the slope equals the fractional position of the crossing if $\lambda$ is constant along the series.